# Bending of a polarisable dication between two point anions: a program that tests the result

```python
"""
Result under test: a polarisable dication with two point anions (-1) held at
distance R from it is unstable to bending when alpha > R**3/8.
  delta : tilt of each cation-anion line; anion-cation-anion angle = 180 deg - 2 delta
  alpha : polarisability volume of the cation
  K     : bending stiffness, energy = K delta**2 for small delta
          K = 1/(4R) - 2 alpha/R**4
Above threshold: cos(delta0) = R/(2 alpha**(1/3)).
Atomic units inside; eV and angstrom in the output.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KB = const.k / const.e
VOL = BOHR**3


def formula_energy(delta, R, alpha):
    return (-4 / R + 1 / (2 * R * np.cos(delta))
            - 2 * alpha * np.sin(delta)**2 / R**4)


def formula_stiffness(R, alpha):
    return 1 / (4 * R) - 2 * alpha / R**4


def drude_energy(delta, R, alpha, z=1.0, Q=2.0, q=1e5):
    """Polarisable ion as core (Q+q) and shell (-q) on a spring; plain Coulomb sums."""
    anions = R * np.array([[np.sin(delta), 0, np.cos(delta)],
                           [np.sin(delta), 0, -np.cos(delta)]])
    shell = np.zeros(3)
    for _ in range(12):
        sep = shell - anions
        dist = np.linalg.norm(sep, axis=1)
        field = -z * np.sum(sep / dist[:, None]**3, axis=0)
        shell = -(alpha / q) * field
    dist = np.linalg.norm(shell - anions, axis=1)
    core_dist = np.linalg.norm(anions, axis=1)
    spring = 0.5 * q**2 / alpha * shell @ shell
    return (spring - (Q + q) * z * np.sum(1 / core_dist)
            + q * z * np.sum(1 / dist)
            + z**2 / np.linalg.norm(anions[0] - anions[1]))


def stiffness(energy, h=0.01):
    return (energy(h) - energy(0.0)) / h**2


# ---------- inputs ----------
R_ang = 2.7            # rough cation to ring-centre distance
alpha_model_ang = 3.0  # hypothetical, strongly polarisable ion
temperature = 450.0    # rough evaporator temperature
cc_ang, ch_ang = 1.41, 1.08   # round bond lengths of the ring anion
R = R_ang / BOHR
alpha_model = alpha_model_ang / VOL
alpha_crit = R**3 / 8

# ---------- tests of the point model against the Drude ion ----------
energy_error = 0.0
for a in (0.5 * alpha_crit, alpha_crit, alpha_model):
    for d in (0.0, 0.2, 0.6, 1.0):
        energy_error = max(energy_error, abs(
            drude_energy(d, R, a) - formula_energy(d, R, a)))
assert energy_error < 2e-6

ratios = []
for dist, z, Q in ((R, 1, 2), (4.0, 1, 2), (9.0, 1, 2), (R, 2, 4), (R, 1, 3)):
    root = brentq(lambda a: stiffness(
        lambda d: drude_energy(d, dist, a, z, Q)), 0.05 * dist**3, 0.3 * dist**3)
    ratios.append(root / dist**3)
assert np.allclose(ratios, 1 / 8, rtol=5e-4)

quartic = (drude_energy(0.1, R, alpha_crit)
           - drude_energy(0.0, R, alpha_crit)) / 0.1**4
assert abs(quartic / (3 / (16 * R)) - 1) < 0.02

c0 = R / (2 * alpha_model**(1 / 3))
delta0 = np.arccos(c0)
depth = (1 - c0)**2 * (1 + 2 * c0) / (4 * R * c0**3)
found = minimize_scalar(lambda d: drude_energy(d, R, alpha_model),
                        bounds=(0.01, 1.4), method="bounded",
                        options={"xatol": 1e-8})
depth_drude = drude_energy(0.0, R, alpha_model) - found.fun
assert abs(found.x - delta0) < 2e-4
assert abs(depth_drude - depth) < 2e-6


# ---------- Hartree-Fock response of the free ion ----------
def run_scf(mol, extra=None, dm0=None, tol=1e-11, grad=1e-7):
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = tol, grad, 100
    if extra is not None:
        h = mf.get_hcore() + extra
        mf.get_hcore = lambda *args: h
    mf.kernel(dm0)
    assert mf.converged
    return mf


def barium(basis):
    return gto.M(atom="Ba 0 0 0", basis=basis, ecp="def2-tzvp",
                 charge=2, spin=0, verbose=0)


def polarisability(mol, axis, free, F=0.002, **kw):
    r = mol.intor("int1e_r")[axis]
    mf = run_scf(mol, F * r, free.make_rdm1(), **kw)
    from_dipole = -np.einsum("ij,ji", mf.make_rdm1(), r) / F
    from_energy = -2 * (mf.e_tot - free.e_tot) / F**2
    return from_dipole, from_energy


small = barium("def2-tzvpp")
alpha_small = polarisability(small, 2, run_scf(small))[0]
ion = barium("def2-qzvpp")
free_ion = run_scf(ion)
dm_ion = free_ion.make_rdm1()
alpha_ba, alpha_ba_energy = polarisability(ion, 2, free_ion)
assert abs(alpha_ba_energy / alpha_ba - 1) < 5e-3


def ion_energy(delta, dist):
    """Electronic energy of the ion in the potential of two point anions."""
    extra = 0
    for sign in (1, -1):
        place = dist * np.array([np.sin(delta), 0, sign * np.cos(delta)])
        with ion.with_rinv_origin(place):
            extra = extra + ion.intor("int1e_rinv")
    return run_scf(ion, extra, dm_ion).e_tot


far = 40.0
far_hf = ion_energy(np.pi / 4, far) - ion_energy(0.0, far)
far_formula = (-2 * alpha_ba * np.sin(np.pi / 4)**2) / far**4
assert abs(far_hf / far_formula - 1) < 0.03

K_ba = formula_stiffness(R, alpha_ba)
K_repulsion = 1 / (4 * R)
K_dipole = K_ba - K_repulsion
K_ion_hf = stiffness(lambda d: ion_energy(d, R), h=0.05)

# ---------- ring anion: Hartree-Fock polarisability ----------
ring_ang = cc_ang / (2 * np.sin(np.pi / 5))
atoms = []
for k in range(5):
    t = 2 * np.pi * k / 5
    for name, rad in (("C", ring_ang), ("H", ring_ang + ch_ang)):
        atoms.append((name, (rad * np.cos(t), rad * np.sin(t), 0.0)))
ring = gto.M(atom=atoms, basis="6-31+g*", charge=-1, spin=0, verbose=0)
loose = dict(tol=1e-9, grad=1e-6)
free_ring = run_scf(ring, **loose)
alpha_plane = polarisability(ring, 0, free_ring, **loose)[0]
alpha_axis = polarisability(ring, 2, free_ring, **loose)[0]
ionisation = -free_ring.mo_energy[ring.nelectron // 2 - 1]


# ---------- extended electrostatic model ----------
def extended(delta, alpha, radius=0.0, a_axis=0.0, a_plane=0.0):
    """Five-point ring charges and mutually interacting dipoles at three sites.
    Returns the energy and the smallest eigenvalue of 1 - A^(1/2) T A^(1/2)."""
    s, c = np.sin(delta), np.cos(delta)
    y = np.array([0.0, 1.0, 0.0])
    normals = [np.array([s, 0, c]), np.array([s, 0, -c])]
    tangents = [np.array([c, 0, -s]), np.array([c, 0, s])]
    sites = [np.zeros(3), R * normals[0], R * normals[1]]
    charges = [(np.zeros((1, 3)), 2.0)]
    root_A = np.zeros((9, 9))
    root_A[:3, :3] = np.sqrt(alpha) * np.eye(3)
    for i in (0, 1):
        t = 2 * np.pi * np.arange(5) / 5 + i * np.pi / 5
        pts = (R * normals[i] + radius * (np.outer(np.cos(t), tangents[i])
                                          + np.outer(np.sin(t), y)))
        charges.append((pts, -0.2))
        nn = np.outer(normals[i], normals[i])
        b = 3 * (i + 1)
        root_A[b:b+3, b:b+3] = (np.sqrt(a_axis) * nn
                                + np.sqrt(a_plane) * (np.eye(3) - nn))
    static, F, T = 0.0, np.zeros(9), np.zeros((9, 9))
    for i in range(3):
        for j in range(3):
            if i == j:
                continue
            pts, qj = charges[j]
            sep = sites[i] - pts
            F[3*i:3*i+3] += qj * np.sum(
                sep / np.linalg.norm(sep, axis=1)[:, None]**3, axis=0)
            r = sites[i] - sites[j]
            d = np.linalg.norm(r)
            T[3*i:3*i+3, 3*j:3*j+3] = (3 * np.outer(r, r) / d**2 - np.eye(3)) / d**3
            if i < j:
                pi, qi = charges[i]
                gap = np.linalg.norm(pi[:, None] - pts[None], axis=2)
                static += qi * qj * np.sum(1 / gap)
    M = np.eye(9) - root_A @ T @ root_A
    g = root_A @ F
    return static - 0.5 * g @ np.linalg.solve(M, g), np.linalg.eigvalsh(M)[0]


radius = ring_ang / BOHR
K_check = stiffness(lambda d: extended(d, alpha_ba)[0])
assert abs(K_check - K_ba) < 1e-3 * K_repulsion
K_ring = stiffness(lambda d: extended(d, alpha_ba, radius)[0])
K_pol = stiffness(lambda d: extended(d, alpha_ba, 0, alpha_axis, alpha_plane)[0])
K_pol_hard = stiffness(lambda d: extended(d, 0.0, 0, alpha_axis, alpha_plane)[0])
K_both = stiffness(lambda d: extended(d, alpha_ba, radius, alpha_axis, alpha_plane)[0])
margin = min(extended(0.0, alpha_ba, rad, alpha_axis, alpha_plane)[1]
             for rad in (0.0, radius))
assert margin > 0

alpha_mean = (alpha_axis + 2 * alpha_plane) / 3
C6 = 0.75 * alpha_mean**2 * ionisation
K_disp = stiffness(lambda d: -C6 / (2 * R * np.cos(d))**6)


# ---------- temperature and quantum size ----------
def thermal(T):
    d = np.linspace(0, 1.55, 40001)
    V = (formula_energy(d, R, alpha_ba) - formula_energy(0, R, alpha_ba)) * HARTREE
    w = np.sin(2 * d) * np.exp(-(V - V.min()) / (KB * T))
    w /= w.sum()
    return np.sqrt(w @ d**2), 180 - 2 * np.degrees(w @ d)


assert K_ba > 0
rms_cold = thermal(10.0)[0]
assert abs(rms_cold / np.sqrt(KB * 10 / (K_ba * HARTREE)) - 1) < 0.03
rms_hot, angle_hot = thermal(temperature)
m_ring = ring.atom_mass_list(isotope_avg=True).sum()
m_ba = ion.atom_mass_list(isotope_avg=True)[0]
m_eff = 2 * m_ring * m_ba / (2 * m_ring + m_ba)
omega = np.sqrt(2 * K_ba * HARTREE * const.e
                / (m_eff * const.atomic_mass * (R_ang * 1e-10)**2))
quantum = const.hbar * omega / const.e

# ---------- output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("R, cation to anion (rough input)", R_ang, "angstrom", 2)
show("Threshold R^3/8", alpha_crit * VOL, "angstrom^3", 3)
show("Threshold R^3/8", alpha_crit, "bohr^3", 2)
print("Drude thresholds alpha/R^3:", " ".join(f"{x:.5f}" for x in ratios))
print(f"Largest Drude-formula energy gap: {energy_error * HARTREE:.1e} eV")
show("Quartic term at threshold, Drude", quartic * HARTREE, "eV/rad^4")
show("Quartic term at threshold, formula", 3 / (16 * R) * HARTREE, "eV/rad^4")
print("-- Ba2+, Hartree-Fock --")
show("alpha, def2-TZVPP", alpha_small * VOL, "angstrom^3", 3)
show("alpha, def2-QZVPP (used)", alpha_ba * VOL, "angstrom^3", 3)
show("alpha / threshold", alpha_ba / alpha_crit, "", 3)
show("R below which this ion would bend", 2 * alpha_ba**(1/3) * BOHR, "angstrom", 3)
show("Far-charge bending energy, HF/formula", far_hf / far_formula)
show("K from anion repulsion", K_repulsion * HARTREE, "eV/rad^2", 3)
show("K from cation dipole", K_dipole * HARTREE, "eV/rad^2", 3)
show("K total, point model", K_ba * HARTREE, "eV/rad^2", 3)
print("-- hypothetical ion, bent branch --")
show("alpha (input)", alpha_model_ang, "angstrom^3", 2)
show("cos(delta0)", c0)
show("delta0, formula", np.degrees(delta0), "deg", 2)
show("delta0, Drude minimum", np.degrees(found.x), "deg", 2)
show("Anion-cation-anion angle", 180 - 2 * np.degrees(delta0), "deg", 2)
show("Depth below linear, formula", depth * HARTREE, "eV", 5)
show("Depth below linear, Drude", depth_drude * HARTREE, "eV", 5)
print("-- neglected effects, barium numbers --")
show("K with full HF ion response", (K_repulsion + K_ion_hf) * HARTREE, "eV/rad^2", 3)
show("C-C length (input)", cc_ang, "angstrom", 2)
show("C-H length (input)", ch_ang, "angstrom", 2)
show("Ring radius", ring_ang, "angstrom", 3)
show("K with ring-shaped charges", K_ring * HARTREE, "eV/rad^2", 3)
show("Ring anion alpha along axis, HF/6-31+G*", alpha_axis * VOL, "angstrom^3", 2)
show("Ring anion alpha in plane, HF/6-31+G*", alpha_plane * VOL, "angstrom^3", 2)
show("K, polarisable point anions", K_pol * HARTREE, "eV/rad^2", 3)
show("K, same but rigid cation", K_pol_hard * HARTREE, "eV/rad^2", 3)
show("K, ring charges and point dipoles at ring centres", K_both * HARTREE, "eV/rad^2", 3)
show("Smallest dipole stability eigenvalue", margin, "", 3)
show("Ring anion ionisation energy, orbital", ionisation * HARTREE, "eV", 2)
show("K change from London dispersion", K_disp * HARTREE, "eV/rad^2", 4)
show("Temperature (rough input)", temperature, "K", 0)
show("kT", KB * temperature, "eV", 4)
show("Thermal rms delta, point model", np.degrees(rms_hot), "deg", 1)
show("Thermal mean anion-cation-anion angle", angle_hot, "deg", 1)
show("Ring mass", m_ring, "u", 2)
show("Barium mass", m_ba, "u", 2)
show("Effective bending mass", m_eff, "u", 2)
show("Bending quantum, point model", quantum, "eV", 5)
print("verified")
```

It prints:

```
R, cation to anion (rough input): 2.70 angstrom
Threshold R^3/8: 2.460 angstrom^3
Threshold R^3/8: 16.60 bohr^3
Drude thresholds alpha/R^3: 0.12501 0.12501 0.12501 0.12501 0.12501
Largest Drude-formula energy gap: 3.9e-06 eV
Quartic term at threshold, Drude: 1.0013 eV/rad^4
Quartic term at threshold, formula: 1.0000 eV/rad^4
-- Ba2+, Hartree-Fock --
alpha, def2-TZVPP: 1.538 angstrom^3
alpha, def2-QZVPP (used): 1.542 angstrom^3
alpha / threshold: 0.627
R below which this ion would bend: 2.311 angstrom
Far-charge bending energy, HF/formula: 0.9962
K from anion repulsion: 1.333 eV/rad^2
K from cation dipole: -0.836 eV/rad^2
K total, point model: 0.498 eV/rad^2
-- hypothetical ion, bent branch --
alpha (input): 3.00 angstrom^3
cos(delta0): 0.9360
delta0, formula: 20.60 deg
delta0, Drude minimum: 20.60 deg
Anion-cation-anion angle: 138.79 deg
Depth below linear, formula: 0.01910 eV
Depth below linear, Drude: 0.01910 eV
-- neglected effects, barium numbers --
K with full HF ion response: 0.725 eV/rad^2
C-C length (input): 1.41 angstrom
C-H length (input): 1.08 angstrom
Ring radius: 1.199 angstrom
K with ring-shaped charges: 0.849 eV/rad^2
Ring anion alpha along axis, HF/6-31+G*: 8.92 angstrom^3
Ring anion alpha in plane, HF/6-31+G*: 11.62 angstrom^3
K, polarisable point anions: -1.959 eV/rad^2
K, same but rigid cation: 2.623 eV/rad^2
K, ring charges and point dipoles at ring centres: -1.213 eV/rad^2
Smallest dipole stability eigenvalue: 0.407
Ring anion ionisation energy, orbital: 1.91 eV
K change from London dispersion: -0.0199 eV/rad^2
Temperature (rough input): 450 K
kT: 0.0388 eV
Thermal rms delta, point model: 13.5 deg
Thermal mean anion-cation-anion angle: 155.8 deg
Ring mass: 65.09 u
Barium mass: 137.33 u
Effective bending mass: 66.83 u
Bending quantum, point model: 0.00292 eV
verified
```
